# Gate-oxide charging stress by bracketed intersection of plasma and tunnelling curves

## A case with two sharp corners

Suppose a plasma delivers a fixed current density $J_c$ to a gate until the gate reaches a voltage $D$, where delivery stops. Suppose also that the gate oxide, of thickness $t$, blocks all current below a field $E_*$ and passes any current at $E_*$. The gate then charges until one of two things happens. If $tE_*<D$, the oxide opens first: the voltage stays at $tE_*$ and the full current $J_c$ crosses the oxide. If $tE_*>D$, the plasma stops first: the voltage stays at $D$ and no current flows. Hence

$$V=\min(D,\,tE_*),$$

and the thickness $D/E_*$ separates current-limited from voltage-limited oxides.

Real curves have rounded corners. The steady stress is still their intersection, $\min(D,tE_*)$ becomes the upper end of a safe search bracket, and the two regimes become limits that need a quantitative test.

## The plasma curve

An antenna of area $rA$ is wired to a gate of oxide area $A$. All voltages are measured from the substrate, whose potential is taken as fixed. The antenna's local floating potential, at which it would draw no net current, is $D>0$. Such an offset arises when the plasma is nonuniform across the wafer. The oxide voltage $V$ is equated with the gate voltage, so voltage drops inside the silicon and the gate are neglected at first.

Let the plasma be at potential $D+\Phi$. An electron reaches the antenna if its normal velocity exceeds $v_m$, where $mv_m^2/2=eU$ and $U=D+\Phi-V$. For a Maxwellian of density $n$ and temperature $T$, expressed in volts, the flux is

$$n\sqrt{\frac{m}{2\pi eT}}\int_{v_m}^{\infty}v\,e^{-mv^2/2eT}dv
=n\sqrt{\frac{eT}{2\pi m}}\;e^{-U/T}.$$

The electron current is therefore proportional to $\exp(V/T)$. At $V=D$ it must equal the ion current density $J_i$, which fixes the prefactor: $J_e=J_i\exp[(V-D)/T]$. Taking $J_i$ as constant and multiplying by the area ratio $r$ gives the current per unit oxide area,

$$g(V)=rJ_i\left[1-e^{(V-D)/T}\right].$$

Positive current charges the gate positively. The formula requires a retarding sheath, $U>0$. Throughout $0\le V\le D$ we have $U\ge\Phi>0$, so the search never leaves its range of validity.

In an rf discharge the exponential is averaged over a cycle. A modulation that does not depend on $V$, and leaves the sheath retarding, multiplies the electron current by a constant. That constant is absorbed in $D$, so the shape of $g$ survives.

## The tunnelling curve

With a positive gate, electrons tunnel from the substrate. Let $\varphi$ be the barrier height at the Fermi level and $m_{ox}$ the electron mass in the oxide. At field $E=V/t$ the barrier is $\varphi-eEx$. If $eV>\varphi$, it ends inside the oxide and is triangular. The WKB exponent is

$$\frac{2\sqrt{2m_{ox}}}{\hbar}\int_0^{\varphi/eE}\!\!\sqrt{\varphi-eEx}\,dx
=\frac{4\sqrt{2m_{ox}}\,\varphi^{3/2}}{3\hbar eE}\equiv\frac bE .$$

For the prefactor, consider electrons whose normal energy lies $u$ below the Fermi level. In a parabolic emitter of mass $m$ at zero temperature, their transverse momenta fill a disc of area $2\pi mu$. Take the tunnelling probability to depend on normal energy alone; this neglects the change in transverse kinetic energy where the mass changes from $m$ to $m_{ox}$, which, for conserved transverse momentum, would multiply the prefactor by about $m_{ox}/m$. With two spins and $v_x\,dp_x=dW$, where $W$ is the normal energy,

$$J=\frac{2e}{h^3}\int_0^\infty 2\pi m u\,
\exp\!\left[-\frac bE\left(1+\frac u\varphi\right)^{3/2}\right]du .$$

The upper limit assumes an emitter band deep compared with the decay energy found next. To first order in $u/\varphi$ the exponential is $e^{-b/E}e^{-u/d}$, with

$$d=\frac{2\varphi E}{3b}=\frac{\hbar eE}{2\sqrt{2m_{ox}\varphi}} .$$

Since $\int_0^\infty ue^{-u/d}du=d^2$, the result is the Fowler-Nordheim law

$$F(E)=aE^2e^{-b/E},\qquad
a=\frac{4\pi me}{h^3}\,\frac{\hbar^2e^2}{8m_{ox}\varphi}=\frac{e^3m}{8\pi h\,m_{ox}\varphi}.$$

The next term in the exponent is $-(3b/8E)(u/\varphi)^2=-(E/6b)z^2$, where $z=u/d$. With weight $ze^{-z}$ the mean of $z^2$ is 6, so the relative correction is $-E/b$. For the oxide used below, at 12 MV/cm, this predicts a ratio of integral to law of 0.950. Direct quadrature gives 0.955, and the remainder is of second order in $E/b$.

## Bracket and stability

Steady state requires $F(V/t)=g(V)$. The logarithmic slope of the tunnelling law is

$$s\equiv\frac{d\ln F}{d\ln E}=2+\frac bE>0,$$

so $F(V/t)$ rises with $V$, while $g$ falls. There can be at most one root.

Define $E_*$ by $F(E_*)=rJ_i$. With $y=b/2E_*$ this reads $ab^2e^{-2y}/4y^2=rJ_i$. Rearranging and taking the positive square root gives $ye^y=(b/2)\sqrt{a/rJ_i}$. The Lambert function $W_0$, defined by $W_0(q)e^{W_0(q)}=q$, solves it:

$$E_*=\frac{b}{2W_0\!\left(\tfrac b2\sqrt{a/rJ_i}\right)} .$$

Take $V_h=\min(D,tE_*)$ and the residual $R=F(V/t)-g(V)$. At $V=0$, $F=0$ and $g>0$, so $R<0$. If $V_h=tE_*$, then $F=rJ_i>g$ there. If $V_h=D$, then $g=0<F$. In both cases $R(V_h)>0$, and the bracket holds exactly one root.

The root is also where charging ends. With oxide permittivity $\varepsilon$, time $\tau$ and the gate capacitance alone,

$$\frac{\varepsilon}{t}\frac{dV}{d\tau}=g(V)-F(V/t)=-R(V).$$

Below the root the voltage rises; above it the voltage falls.

## Two limits with error bounds

**Thin oxide, $tE_*<D$.** Since $V<tE_*$ and $g$ decreases,

$$rJ_i\left[1-e^{(tE_*-D)/T}\right]<J<rJ_i .$$

The current is close to its cap when $D-tE_*\gg T$. The field is then close to $E_*$, and the voltage is nearly proportional to thickness.

**Thick oxide, $D/t<E_*$.** Put $q=F(D/t)/rJ_i<1$. Since $V<D$, $J<F(D/t)$. Thus $1-e^{(V-D)/T}<q$, or

$$D+T\ln(1-q)<V<D .$$

For $q\ll1$ the voltage is pinned within about $qT$ of $D$. The current is close to $F(D/t)$ if $sqT/D\ll1$ as well, where $s$ is the steepness defined above.

## A number that separates the regimes

Let $x=e^{(V-D)/T}$ and define the downward logarithmic slope of the plasma curve,

$$p\equiv-\frac{d\ln g}{d\ln V}=\frac{Vx}{T(1-x)} .$$

Change $r$ and $t$ slightly, holding everything else fixed. The two expressions for the current change by

$$\delta\ln J=s(\delta\ln V-\delta\ln t)=\delta\ln r-p\,\delta\ln V .$$

Hence $(s+p)\,\delta\ln V=\delta\ln r+s\,\delta\ln t$. Setting one change to zero at a time,

$$\frac{\partial\ln J}{\partial\ln r}=\frac{\partial\ln V}{\partial\ln t}=c\equiv\frac{s}{s+p},
\qquad \frac{\partial\ln J}{\partial\ln t}=-(1-c)s .$$

When $c$ is near 1, current follows antenna ratio and voltage follows thickness: the oxide is current-limited. When $c$ is near 0, neither responds: it is voltage-limited. The dividing value is $c=1/2$, or $p=s$.

This happens at one thickness. To see it, follow the solution at fixed $r$ with $V$ as parameter. As $V$ rises, $J=g(V)$ and hence $E$ fall, so $t=V/E$ rises. Differentiation gives

$$\frac{d\ln p}{dV}=\frac1V+\frac1{T(1-x)},\qquad
\frac{d\ln E}{dV}=-\frac{p}{sV}=-\frac{x}{sT(1-x)} .$$

Because $ds=-(b/E)\,d\ln E$,

$$\frac{d\ln s}{dV}=\frac{b/E}{s^2}\,\frac{x}{T(1-x)}\le\frac18\,\frac{x}{T(1-x)} .$$

The bound holds because $\beta/(2+\beta)^2$ has its maximum, $1/8$, at $\beta=2$. Since $x<1$, $\ln p$ rises faster than $\ln s$, so $p/s$ increases strictly. It starts from zero at $V=0$. As $V\to D$, $p$ diverges as $1/(1-x)$ while $s$ grows only logarithmically, so $p/s\to\infty$. There is one crossing.

At the crossing, $p=s$ gives $x/(1-x)=sT/V$, so

$$\frac J{rJ_i}=1-x=\frac1{1+sT/V}.$$

With steep tunnelling this can be well below one. "Current-limited" in the sense of $c$ describes response; it does not promise a current near the cap.

## Pseudocode, cost and reading error

```
input t, r, Ji, T, D, a, b, tol   # D > 0
E_star = b / (2*W0((b/2)*sqrt(a/(r*Ji))))
lo = 0;  hi = min(D, t*E_star)
while hi - lo > 2*tol:
    V = (lo + hi)/2
    if F(V/t) < g(V): lo = V
    else:             hi = V
V = (lo + hi)/2
s = 2 + b*t/V
p = V*exp((V-D)/T) / (-T*expm1((V-D)/T))
c = s/(s+p)
J = g(V) if c > 1/2 else F(V/t)
check e*V > phi           # triangular barrier
return V, V/t, J, c
```

Compute $g$ as $-rJ_i\,\mathrm{expm1}[(V-D)/T]$, which avoids the rounding error of forming $1-e^{(V-D)/T}$ directly when $V$ is near $D$. The midpoint error is at most `tol`, and the number of halvings is $\lceil\log_2(V_h/2\,\mathrm{tol})\rceil$. Each costs one evaluation of each curve, and memory use is constant.

The last line of the calculation matters. A small voltage error $\delta$ produces a relative current error $s\delta/V$ on the tunnelling curve and $p\delta/V$ on the plasma curve. The flatter curve is the better one to read, and $c>1/2$ means $p<s$. The same number classifies the regime and selects the reading.

## Worked example

Take a thermal SiO2 gate oxide on n-type silicon with an n+ polysilicon gate in an argon etcher. The inputs are $J_i=1$ mA/cm2, $r=1000$, $T=3$ V (3 eV), $D=12$ V, $\varphi=3.1$ eV and $m_{ox}=0.42m$. They give $b=241.6$ MV/cm and $a=1.184\times10^6$ A/cm2 per (MV/cm)$^2$. The cap is $1000\times0.001=1$ A/cm2, and inversion gives $E_*=12.67$ MV/cm (1.267 V/nm).

With $t$ in nm and $V$ in volts, $E=10V/t$ in MV/cm. The sharp-corner knee is $10\times12/12.67=9.47$ nm. Solutions at fixed plasma conditions are:

| $t$ (nm) | $V$ (V) | $E$ (MV/cm) | $J$ (A/cm2) | $c$ |
|---|---|---|---|---|
| 4 | 5.05 | 12.6 | 0.902 | 0.991 |
| 8 | 9.83 | 12.3 | 0.515 | 0.875 |
| 10 | 11.57 | 11.6 | 0.134 | 0.479 |
| 12 | 11.99 | 10.0 | 0.00371 | 0.024 |
| 15 | 12.00 | 8.0 | 0.0000058 | 0.00005 |

For 4 nm, $tE_*=5.07$ V. The lower bound is $1-\exp[(5.07-12)/3]=0.901$ A/cm2, just below the solution. Applying $F$ at the full 12 V would give $3.4\times10^5$ A/cm2, which the plasma cannot supply.

For 12 nm, $F(D/t)=0.00380$ A/cm2, so $q=0.00380$. The voltage lies less than $3\times0.0038$ V, about 11 mV, below $D$. The slope $\partial\ln J/\partial\ln t=-25.6$ means that a 1% increase in thickness multiplies the current by about $1.01^{-25.6}=0.78$. At 4 nm the slope is $-0.18$.

The changeover is at 9.94 nm, near the knee but not at it. There $V=11.53$ V and $E=11.60$ MV/cm, so $s=2+241.6/11.60=22.8$ and $J/rJ_i=1/(1+22.8\times3/11.53)=0.144$. The 8 nm oxide shows the same distinction: its current is half the cap, yet it still responds almost proportionally to antenna ratio.

With the gate capacitance alone, charging from zero reaches 99% of the final voltage in 4.9 µs at 4 nm and 6.2 µs at 12 nm. The antenna's own capacitance to the substrate, through a field oxide of thickness $t_f$, multiplies these times by $1+rt/t_f$, which is 13 at 12 nm for $t_f=1$ µm. Charging is still negligible beside a 2 s exposure, so the injected charge is $2J$: 1.80 C/cm2 and 0.0074 C/cm2. Against an assumed breakdown charge of 10 C/cm2 for both thicknesses, these are 18% and 0.074%. The thick oxide carries the larger voltage but receives far less charge.

## Failure modes

**Reading the wrong curve.** At 15 nm, a 1 mV tolerance takes 13 halvings and returns 11.99927 V. The tunnelling curve gives $5.77\times10^{-6}$ A/cm2, against a converged $5.79\times10^{-6}$. The plasma curve gives $2.44\times10^{-4}$, about 42 times the converged value. The true distance from $D$ is about $T J/rJ_i=17$ µV, far below the tolerance. The returned voltage lies 0.71 mV below the root, about 41 times that distance, and this ratio is the relative error of the plasma reading. The returned $c$ is too large by a similar factor, but it is still far below $1/2$ and selects the right curve.

**Too small a tolerance.** If `2*tol` is below the spacing of floating-point numbers near $V$, the loop may never end. Stop as well when the midpoint equals an endpoint. In a very thick oxide the returned voltage may then round to $D$ itself, where the formula for $p$ divides by zero; set $c=0$ there and read the tunnelling curve.

**A barrier that is no longer triangular.** At the pinned field, $eV>\varphi$ requires $t>10\times3.1/12.67=2.45$ nm. In thinner oxides the electron leaves the oxide before the barrier reaches its energy. The WKB integral then stops at $t$, and $(\varphi+u)^{3/2}$ in the exponent becomes $(\varphi+u)^{3/2}-(\varphi+u-eV)^{3/2}$ wherever the last bracket is positive. At 2 nm the triangular law gives 2.53 V and 0.957 A/cm2. The supply integral with the truncated barrier gives 1.28 V and 0.972 A/cm2. For this deep emitter the voltage halves while the current barely moves: the oxide remains current-limited, but its field is no longer $E_*$. The voltage is sensitive to the depth of the emitter band, and an accumulation layer is only about 0.2 eV deep. Depths of 0.3 and 0.15 eV give 1.78 and 2.18 V, with the current still 0.96 to 0.97 A/cm2.

**Reverse polarity.** Let the floating potential be $-D$ and the gate voltage $-U_g$. The magnitude of the plasma current becomes

$$g_-(U_g)=rJ_i\left[e^{(D-U_g)/T}-1\right],$$

with the root still in $0<U_g<D$. Electrons now supply the current, and $rJ_i$ is not a cap. Bisect on $[0,D]$ instead. The antenna must remain below the plasma potential, which requires $D-U_g<\Phi$. Without rf, a Bohm ion flux $ne^{-1/2}\sqrt{eT/M}$, for ion mass $M$, balanced against the full electron flux gives $\Phi=T[\tfrac12\ln(M/2\pi m)+\tfrac12]=15.5$ V for argon, so the condition holds here.

With the same barrier, 4 nm gives 5.60 V and 7.44 A/cm2, about eight times the positive-gate current. In 2 s that is 14.9 C/cm2, above the assumed breakdown charge. At 12 nm the current is 0.00371 A/cm2, as before: with the voltage pinned, the plasma branch hardly matters. These values still neglect voltage drops in the silicon. A negative gate depletes an n-type substrate, and the voltage dropped there lowers both currents. Without a supply of holes to form an inversion layer, the depletion layer can take most of the voltage, and these currents are not reached. With an inversion layer dense enough to carry these fields and an n+ gate, the oxide voltage falls short of the gate voltage by the silicon band gap, 1.12 V, plus the degeneracy of the hole and electron layers. A drop of 1.12 V would cut the 12 nm current about 14-fold and leave about 5.0 A/cm2 at 4 nm, or 10 C/cm2 in 2 s. A drop of 1.3 V would leave 4.7 A/cm2, or 9.4 C/cm2, below the assumed breakdown charge.

## How model errors enter

Multiply the tunnelling law by a factor $\kappa$ near one, with $r$ and $t$ fixed. Then $\ln\kappa+s\,\delta\ln V=-p\,\delta\ln V$, so

$$\delta\ln J=-p\,\delta\ln V=(1-c)\ln\kappa .$$

A current-limited oxide suppresses tunnelling errors; a voltage-limited one passes them on. Re-solving with each change separately gives these ratios of changed to original current:

| change | 4 nm | 12 nm |
|---|---|---|
| image force | 1.02 | 10.0 |
| wafer at 350 K instead of 0 K | 1.00 | 1.24 |
| polysilicon depletion | 0.98 | 0.47 |
| half the prefactor | 0.99 | 0.51 |

The image-force case lowers the barrier by $e^2/(16\pi\varepsilon_\infty x)$, where $\varepsilon_\infty$ is 2.1 times the vacuum permittivity. It treats the emitter as an ideal metal, so it overestimates the effect for silicon, and it reduces the pinned field to 11.3 MV/cm. Scaling the image term by the dielectric factor $(11.7-2.1)/(11.7+2.1)=0.70$ gives a 12 nm ratio of about 5.5 and a pinned field of about 11.7 MV/cm. If $m_{ox}$ has been fitted to measured currents without an image force, part of this correction is already in $b$ and should not be added again.

Polysilicon depletion follows from charge balance. A donor density $N$ depleted to depth $w=\varepsilon E/eN$ drops $eNw^2/2\varepsilon_{Si}=\varepsilon^2E^2/(2e\varepsilon_{Si}N)$. For $N=10^{20}$ cm$^{-3}$ this is 0.36 V at 10 MV/cm. The halved prefactor stands for uncertainty in the silicon electron supply, since a thin accumulation layer is not the deep metallic band assumed above.

Set beside a real etcher, the ion current and electron temperature are rough values for a discharge of moderate density: by the Bohm flux, 1 mA/cm2 corresponds to about $4\times10^{10}$ electrons per cm$^3$, and a high-density source can deliver ten times more current. The 12 V offset represents severe nonuniformity, and an antenna ratio of 1000 is a demanding layout. The breakdown charge is a rough figure that depends on oxide quality, thickness and stress current. Fields of 12 to 14 MV/cm are close to the dielectric breakdown field of thermal SiO2, and the steady state found here holds only while the oxide survives. Real gates break the assumption of an ideal electrode: depletion alone roughly halves the 12 nm current, but changes the 4 nm current by only 2%. Two effects are left out and not sized: charge trapping, which changes the oxide field during exposure, and the accumulation layer in the substrate, which takes up part of the voltage and shifts the Fermi level relative to the barrier. For these conditions the thin-oxide current is a usable estimate if $J_i$, $r$, $T$ and $D$ are known; the 12 nm current can be wrong by more than a factor of ten until the tunnelling law is calibrated on the actual oxide, since the image force alone changes it five- to tenfold and the accumulation layer, by lowering the barrier at the Fermi level, can add to that change. The remaining thicknesses are in the numerical output.

## Table of computed values

```
ion current density Ji = 1.0 mA/cm2, antenna ratio r = 1000
electron temperature T = 3.0 eV, offset D = 12.0 V
barrier = 3.1 eV, oxide mass = 0.42 m
exposure = 2.0 s, rough breakdown charge = 10 C/cm2
a = 1.184e+06 A/cm2 per (MV/cm)^2, b = 241.6 MV/cm
supply integral / law at 12 MV/cm = 0.9549
current cap r Ji = 1.000 A/cm2, pinned field E* = 12.67 MV/cm
knee D/E* = 9.47 nm, changeover c=1/2 at 9.94 nm
at changeover: V = 11.53 V, J = 0.1442 A/cm2
t(nm)  V(V)  E(MV/cm)  J(A/cm2)  F(D/t)(A/cm2)  c  Q(C/cm2)  limit
  3   3.7904  12.63 9.352e-01 4.508e+06 0.99587 1.870e+00 current
  4   5.0451  12.61 9.016e-01 3.386e+05 0.99140 1.803e+00 current
  6   7.5143  12.52 7.758e-01 2.682e+03 0.96712 1.552e+00 current
  8   9.8296  12.29 5.149e-01 2.690e+01 0.87530 1.030e+00 current
 10  11.5674  11.57 1.343e-01 3.068e-01 0.47937 2.686e-01 voltage
 12  11.9889   9.99 3.707e-03 3.798e-03 0.02380 7.414e-03 voltage
 15  12.0000   8.00 5.786e-06 5.786e-06 0.00005 1.157e-05 voltage
4 nm: s = 21.16, p = 0.1836, dlnJ/dln t = -0.182
4 nm: breakdown charge used = 18 %
4 nm: time to 99% of final voltage = 4.88 us
12 nm: s = 26.19, p = 1074, dlnJ/dln t = -25.562
12 nm: breakdown charge used = 0.0741 %
12 nm: time to 99% of final voltage = 6.17 us
15 nm, 1 mV bisection: 13 halvings, V = 11.99927 V
  J from tunnelling curve = 5.774e-06 A/cm2
  J from plasma curve     = 2.441e-04 A/cm2
  J converged             = 5.786e-06 A/cm2
neglected effect: J changed / J, at 4 nm and at 12 nm
  image force: 1.018, 10.042
  350 K wafer: 1.001, 1.240
  poly depletion: 0.977, 0.474
  half prefactor: 0.994, 0.506
pinned field with image force = 11.33 MV/cm
poly depletion drop at 10 MV/cm = 0.359 V
2 nm, triangular barrier: V = 2.530 V, J = 0.957 A/cm2
2 nm, direct tunnelling:  V = 1.283 V, J = 0.972 A/cm2
floating-to-plasma potential drop (argon) = 15.54 V
reverse polarity 4 nm: |V| = 5.601 V, |J| = 7.440e+00 A/cm2
reverse polarity 12 nm: |V| = 11.989 V, |J| = 3.708e-03 A/cm2
```
